Why the diffuse mismatch model resists heat flow between identical solids

**The argument under review**

The manuscript computes the thermal resistance of a bonded InP|InP plane at 300 K with the diffuse mismatch model (DMM) and obtains 7.8 m²K/GW. The authors take this for an artefact. They reason as follows. The two solids are identical, so nothing is mismatched. Detailed balance then makes the transmission the same in both directions, so every phonon passes and the resistance must vanish. They therefore subtract 7.8 m²K/GW as a "zero error".

The wish behind the subtraction is sound: an uninterrupted crystal has no boundary resistance. The argument, however, confuses two statements about transmission and two definitions of temperature. I take these in turn. Throughout, scattering at the plane is elastic, temperature differences are small, and resistance means temperature difference divided by heat flux per area.

**1. What detailed balance does and does not fix**

First count the phonons that can reach the plane. For an isotropic branch with wave number k and group speed v, the number of modes arriving per area and time is the integral of v cos θ over the hemisphere moving towards the plane:

∫ d³k/(2π)³ v cos θ = ∫ dk k² v/(2π)³ · 2π · (1/2) = ∫ dω k²/(8π²),

because v dk = dω. Written as ∫ (dω/2π) N(ω), this defines the number of channels per area,

N(ω) = k²/(4π), summed over branches.

Let t12 be the fraction of energy that passes from side 1 to side 2, averaged over the incoming channels of side 1, and let r11 = 1 − t12 be the reflected fraction. Define t21 and r22 likewise. Lossless wave scattering is described by a unitary matrix, whose squared elements add to one along each column and along each row. Adding the columns for waves coming in from side 1, and the rows for waves going out on side 1, gives

N1 r11 + N1 t12 = N1,
N1 r11 + N2 t21 = N1.

Subtraction gives detailed balance:

N1 t12 = N2 t21.

This is also what thermal equilibrium requires, since two sides at one temperature must exchange no net energy at any frequency. For identical solids N1 = N2, hence t12 = t21. The common value is left open. A transparent plane satisfies the relation with t = 1, and an impenetrable one with t = 0. As an example between the limits, a slightly disturbed transparent plane with 40 channels on each side gave t12 = t21 = 0.9569. The authors' step from "equal in both directions" to "every phonon passes" does not follow.

**2. What loss of memory adds**

The DMM makes a second and much stronger assumption: after meeting the plane, a phonon keeps no record of its side, direction or branch. Let P_b be the probability of leaving in channel b. By assumption it is the same for all N1 + N2 incoming channels. In equilibrium every incoming channel has the same occupation n, and every outgoing channel must have it too. Therefore

(N1 + N2) P_b n = n, so P_b = 1/(N1 + N2).

All outgoing channels are equally likely. Adding the N2 channels that lead away on side 2 gives

t12 = N2/(N1 + N2), t21 = N1/(N1 + N2).

For identical solids both equal 1/2, at every frequency. The model does not ask how alike the solids are and then let phonons through accordingly. It shuffles them first, and the channel numbers then decide where they go. Equal numbers mean even odds.

This can be tried on a simple model of wave scattering by averaging over random unitary matrices, which scramble all channels. With 40 channels on each side, 200 samples gave a mean transmission of 0.5000 both ways. With 30 channels facing 60, they gave 0.6671 and 0.3335, against the expected 2/3 and 1/3. Lattice waves also obey time reversal, which makes the matrix symmetric and slightly favours return into the incoming channel. That lowers the mean transmission by about one part in the total number of channels, which is negligible for a plane of ordinary size.

"Identical" must include orientation. In a crystal, N is the area of the constant-frequency surface projected along the boundary normal, counted where the group velocity points towards the plane, and divided by (2π)². For a sphere the projected area is πk², which returns k²/(4π). A rotation about the normal leaves N unchanged, but a different crystal axis along the normal generally changes it. With rough elastic constants for InP and long waves, the DMM transmission from a [100] face is 0.517 into a [110] face and 0.523 into a [111] face. The departure from one half is small here, but it is not zero.

**3. Which temperature difference is meant?**

Let the phonons arriving from the two sides have temperatures T1 and T2. Each channel carries ħω n(ω,T) per unit of dω/2π. Using N1 t12 = N2 t21 = N t for identical solids, the net heat flux is

q = ∫ (dω/2π) N t ħω [n(ω,T1) − n(ω,T2)] = t G0 (T1 − T2),

G0 = Σ ∫ dω k²/(8π²) ħω ∂n/∂T.

The sum runs over branches. G0 is the conductance for full transmission; it equals the sum of Cv/4 over the modes, C being their heat capacity per volume. The resistance based on incoming phonons is thus

R_in = 1/(t G0).

For t = 1 this is 1/G0, although no boundary exists. It measures the cost of feeding phonons from two separate reservoirs through a finite number of channels. A calculation with this definition cannot return zero, whatever scattering model it uses.

A thermometer beside the plane would respond to all phonons present, outgoing ones included. On side 1 the outgoing phonons are a mixture: a share 1 − t originates from side 1 and a share t from side 2. If the outgoing channels are filled evenly, as they are for a transparent plane and for a memoryless one, incoming and outgoing phonons each supply half of the local energy density. To first order in the temperature difference,

T1loc = (1/2)[T1 + (1 − t)T1 + t T2] = T1 − (t/2)(T1 − T2),
T2loc = (1/2)[T2 + (1 − t)T2 + t T1] = T2 + (t/2)(T1 − T2).

The local difference is (1 − t)(T1 − T2). Dividing by q gives

R_loc = (1 − t)/(t G0).

Now t = 1 gives zero, as it should for an uninterrupted crystal. The DMM value t = 1/2 gives R_loc = 1/G0, which is not zero. The authors' 7.8 m²K/GW is R_in = 2/G0. Half of it belongs to the reservoirs and may be removed; the other half belongs to the scrambling plane. Their subtraction removes both.

**4. Why the remaining half is a property of the plane**

The authors might reply that R_loc is merely another convention. A series arrangement shows why it is the useful one. Take two planes with transmissions ta and tb, each the same for every incoming channel, as in the DMM. Let there be no scattering between them and no interference. Summing over repeated reflections in the gap,

t = ta tb [1 + (1 − ta)(1 − tb) + …] = ta tb/[1 − (1 − ta)(1 − tb)].

The denominator is ta + tb − ta tb. Inverting and subtracting one gives

1/t − 1 = (1/ta − 1) + (1/tb − 1).

So (1 − t)/t adds from plane to plane, while 1/t does not. For M planes of the DMM type, each contributing 1, the total transmission is 1/(M + 1): 1/3 for two planes and 1/4 for three. In terms of incoming phonons the resistance is (M + 1)/G0, that is, 1/G0 for each plane and 1/G0 once for the reservoirs.

The same result shows that one half is not a lower limit for a disordered boundary. A phonon scrambled several times in a thick layer can return to its own side more often than it crosses.

**5. The plane inside a solid that also scatters phonons**

In a device, phonons do not reach the plane from ideal reservoirs. Suppose all of them have one mean free path Λ and bulk scattering is isotropic. Far from the plane, phonons moving at direction cosine μ to the heat-flow axis x have the effective temperature

Θ(x,μ) = T(x) − Λμ dT/dx,

since they bring the temperature of the place where they last scattered. The conductivity is κ = CvΛ/3 = 4G0Λ/3, and q = −κ dT/dx. The one-way flux to the right is

2G0 ∫₀¹ μΘ dμ = G0 T − (2/3)G0Λ dT/dx = G0 T + q/2,

and the flux to the left is G0 T − q/2. Assume that these forms hold right up to the plane. The right-going flux on side 2 then consists of transmitted and reflected parts:

G0 T2 + q/2 = t(G0 T1 + q/2) + (1 − t)(G0 T2 − q/2).

Here T1 and T2 are the bulk temperatures extrapolated to the plane. Collecting the terms in q on one side gives

(q/2)[1 + (1 − t) − t] = q(1 − t) = t G0 (T1 − T2),

which is R_loc again. Multiplied by κ, the DMM resistance corresponds to an extra length of solid,

κ R_loc = 4Λ/3 for t = 1/2.

The approximation lies in the angular distribution close to the plane. Solving the transport equation with the full angular dependence gives 1.42Λ instead of 1.33Λ, so the resistance is 6.6 % larger than 1/G0. Symmetry gives this problem a simple picture. Measure temperatures from their mean at the plane. Phonons arriving from the two sides then carry opposite deviations, a memoryless plane averages them to zero, and it emits at the mean temperature in both directions. Each half of the crystal sees a black wall.

**6. Where the uninterrupted crystal went**

The authors expect the DMM to approach a perfect crystal when the two solids become equal. It does not, because similarity of the solids and scrambling at the plane are separate inputs. The missing parameter is the fraction p of phonons that is scrambled. If the rest pass undisturbed,

t = (1 − p) + p/2 = 1 − p/2,
R_loc = (p/2)/[(1 − p/2) G0] = p/[(2 − p)G0].

Full scrambling, p = 1, gives 1/G0. As p → 0 the resistance falls to zero in proportion to p. An uninterrupted crystal has p = 0. The DMM fails there because its premise fails, and a fault in its arithmetic need not be sought.

For p = 1/2 the formula gives one third of the DMM value. The angular solution gives a temperature step of 0.487 in units of Λ times the gradient, compared with 1.421 for p = 1. The ratio is 0.343, close to one third.

**7. The InP|InP numbers**

I repeated the estimate with rough InP-like values: a lattice constant of 0.587 nm, sound speeds of 5.0 km/s (longitudinal) and 2.8 km/s (two transverse branches), and a spherical zone holding four primitive cells per cubic cell. The zone radius is

kz = (6π² · 4/a³)^(1/3) = 10.54 nm⁻¹.

The branches follow ω = ωtop sin(πk/2kz), with ωtop = 2v kz/π so that the slope at small k is v. The top frequencies are 5.34 THz and 2.99 THz.

When kBT is large compared with ħω, the factor ħω ∂n/∂T becomes kB. With y = πk/2kz, each branch then needs

∫ k² dω = ωtop (4kz²/π²) ∫ y² cos y dy = ωtop kz² (1 − 8/π²),

where y runs from 0 to π/2 and the last integral is π²/4 − 2. The three top frequencies add to 5.34 + 2 × 2.99 = 11.32 THz. Multiplying by 2π to obtain angular frequency, and then by kB kz²(1 − 8/π²)/(8π²), gives about 262 MW/(m²K). The full Bose factor lowers this slightly, to

G0 = 255 MW/(m²K).

The resistances are therefore:

- no plane, incoming temperatures: 1/G0 = 3.9 m²K/GW;
- no plane, local temperatures: 0;
- DMM plane, incoming temperatures: 2/G0 = 7.8 m²K/GW;
- DMM plane, local temperatures: 1/G0 = 3.9 m²K/GW, or 3.9 × 10⁻⁵ K cm²/W.

The last value was also obtained without the first-order expansion. With phonons arriving at 301 K and 299 K, the local temperatures were found from the energy of the Bose occupations on a mesh of wave vectors. The result was 3.916 m²K/GW, against 3.917 from the formula.

At a heat flux of 10 kW/cm², or 10⁸ W/m², the step at the DMM plane is

10⁸ W/m² × 3.917 × 10⁻⁹ m²K/W = 0.39 K.

With a bulk conductivity of 70 W/(m K), the plane is worth κ/G0, or about 270 nm of InP. The mean free path implied by the single-Λ model is 3κ/(4G0), about 210 nm, and 4/3 of this is again κ/G0.

**8. How far the numbers apply to real InP**

The sound speeds, lattice constant and conductivity are of the right size for InP near room temperature. The transverse top frequency is not: 2.99 THz is well above the roughly 2 THz of the real zone-edge modes. Lowering it to 2 THz while keeping the sine form reduces G0 by 17 %; this also lowers the transverse sound speed, to about 1.9 km/s, because the form ties the two together. If the speed stays at 2.8 km/s and the branch levels off at 2 THz, the reduction is larger: roughly 25 to 37 % for several forms that bend over smoothly towards 2 THz, and about 42 % for a straight branch cut off abruptly there. Optical phonons, left out above, would add about 11 % if each branch is half a terahertz wide and has the same sine form. Real optical branches are flat at the zone centre; a cosine form of the same width, flat at the centre and the edge, gives about 18 %. All these percentages refer to the original G0. The elastic constants give 10 to 21 % more long-wave channels than the rounded sound speeds, depending on the face. This excess cannot be carried over to G0 at 300 K, where the zone size and top frequencies matter most. Electrons, inelastic scattering at the plane and the spread of mean free paths are not included. The spread can matter much more than the 6.6 % found in section 5 for a single Λ. A scrambling plane also interrupts the phonons with the longest paths, and the resistance extrapolated from the bulk can then exceed 1/G0 considerably. For example, take mean free paths proportional to v/ω², with v the group speed. Add a second process with a path of 1 µm, so that the two scattering rates sum, let all scattering relax the phonons to the local temperature, and keep the conductivity at 70 W/(m K). The extrapolated resistance is then about 1.5/G0; with a path of 10 µm it is about 3.5/G0. These figures depend on how the limit is imposed: cutting the paths off sharply at 1 or 10 µm gives about 1.9/G0 and 5.2/G0. The InP values in section 7 are therefore estimates of the size of the local resistance, and should not be used as resistances extrapolated from bulk temperatures.

Full scrambling is also an assumption, and a real bond need not satisfy it. If half the phonons pass undisturbed, the local resistance drops from 3.9 to about 1.3 m²K/GW; if the lattice continues without a fault, it drops to zero. A thick disordered film may exceed the DMM value, as section 4 shows. In this model half of G0 is carried by waves shorter than 0.95 nm, and waves longer than 2 nm carry 7 %. I would conjecture that a disordered layer about a nanometre thick scrambles much of the heat at 300 K, but these wavelengths alone do not establish it.

Cooling makes the assumption harder to defend. At low temperature k = ω/v. With x = ħω/kBT, the heat integral contains ∫ x⁴eˣ/(eˣ − 1)² dx = 4π⁴/15, and

G0 = [π² kB⁴ T³/(30ħ³)] Σ 1/v².

The DMM still gives t = 1/2, so its resistance grows as T⁻³. The dominant wavelength grows as 1/T, however, and a thin layer of weak, small-scale disorder then scatters less. The model's growing resistance should not be assigned to such a layer without a separate estimate of p.

**Requested changes**

The subtraction of 7.8 m²K/GW should be withdrawn. If the authors want the resistance of the plane itself, they should remove the reservoir part, 1/G0, and state that they use local temperatures. As a check of their code, identical and equally oriented solids should give t = 1/2. A return to the perfect crystal should be tested by reducing the scrambled fraction, since making the two solids more alike does not test it. The numerical output below gives the main values used in this comment; some of the estimates in section 8 were calculated separately.

Numbers as computed

```
-- inputs (rough InP-like values)
temperature: 300 K
lattice constant: 0.587 nm
longitudinal speed: 5 km/s
transverse speed: 2.8 km/s
density: 4.8 g/cm^3
c11, c12, c44: 100, 56, 46 GPa
bulk thermal conductivity: 70 W/(m K)
heat flux: 10 kW/cm^2
zone radius: 10.54 1/nm
top longitudinal frequency: 5.34 THz
top transverse frequency: 2.99 THz
-- transmission from scattering matrices
random, 40|40 channels: t12 0.5000, t21 0.5000
random, 30|60 channels: t12 0.6671, t21 0.3335
weakly disturbed, 40|40: t12 0.9569, t21 0.9569
-- conductance and resistance
one-way conductance G0: 255.3 MW/(m^2 K)
G0 from k mesh 80: 255.3 MW/(m^2 K)
k mesh shift 40 to 80: -0.021 %
no plane, incoming temperatures: 3.917 m^2 K/GW
no plane, local temperatures: 0 m^2 K/GW
DMM, incoming temperatures: 7.833 m^2 K/GW
DMM, local temperatures: 3.917 m^2 K/GW
same, from Bose occupations: 3.916 m^2 K/GW
same, converted: 3.917e-05 K cm^2/W
temperature step at the plane: 0.392 K
equivalent length of InP: 274 nm
gray mean free path: 206 nm
transmission of 2 and 3 DMM planes: 0.3333, 0.2500
-- plane in a scattering solid (step / mean free path / gradient)
flux matching, full scrambling: 1.333
angular solution, full scrambling: 1.4209
shift, 12 to 24 directions per side: -9.6e-08
angular solution, half scrambled: 0.4871
angular solution, no scrambling: 0
-- size of neglected effects
R change, angular structure: 6.6 %
R, half scrambled / fully scrambled: 0.343
G0 change, transverse top at 2 THz: -17 %
G0 change, optical phonons: 11 %
heat share of waves over 2 nm: 7 %
median wavelength by heat: 0.949 nm
long-wave channels / isotropic, [100] [110] [111]: 1.1004 1.1763 1.2073
angular mesh shift of channels: 0.072 %
DMM t, [100] to [110]: 0.5167; to [111]: 0.5232
```
